# Surface Conductance of a Sphere as an Equivalent Bulk Conductivity: verification in Python

```python
"""O'Konski equivalence: a sphere (radius R) with surface conductance K responds
to a uniform field as a plain sphere with extra bulk conductivity 2K/R.
Multipole l needs (l+1)K/R instead.  Time factor exp(+i w t).
Complex conductivity s = sigma + i w eps; p = particle, m = medium.
beta_l: outer potential r^l - beta_l R^(2l+1) / r^(l+1), times P_l(cos theta).
Independent road: current balance on a two-dimensional (r, theta) network
in which the sheet is a set of extra conductors along the surface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import eval_legendre, spherical_kn

# Rough typical values: polystyrene latex bead in dilute aqueous KCl
R = 500e-9            # m
K = 2e-9              # S
sigma_m = 2e-3        # S/m
rel_p, rel_m = 2.55, 78.5
eps_p, eps_m = rel_p * const.epsilon_0, rel_m * const.epsilon_0
D = 2e-9              # m^2/s, both ions
T = 298.15            # K
field = 1e4           # V/m
tau_water = 8.3e-12   # s, orientation time of water
warming = 5.0         # K
conductivity_slope = 0.02   # relative rise per K


def s_particle(f):
    return 2j * np.pi * f * eps_p


def s_medium(f):
    return sigma_m + 2j * np.pi * f * eps_m


def beta_formula(f, l=1, added=None):
    if added is None:
        added = (l + 1) * K / R
    s_eff, s_out = s_particle(f) + added, s_medium(f)
    return l * (s_eff - s_out) / (l * s_eff + (l + 1) * s_out)


def chain_matrix(g):
    """Current-balance matrix of a chain of conductors g."""
    return diags([np.append(g, 0) + np.append(0, g), -g, -g], [0, 1, -1])


def network(f, l=1, h=0.02, m=100, n_in=180, n_out=70):
    """Solve the sheet problem on a grid; lengths in R, conductivity in sigma_m."""
    sp, sm, sheet = s_particle(f) / sigma_m, s_medium(f) / sigma_m, K / (R * sigma_m)
    idx = np.arange(-n_in, n_out + 1)
    r = np.exp(h * idx)
    low, high = np.exp(h * (idx - 0.5)), np.exp(h * (idx + 0.5))
    low[0] = r[0]
    g_radial = np.where(idx[:-1] < 0, sp, sm) * high[:-1] / h
    across = np.where(idx < 0, sp, sm) * (high - low)
    across[n_in] = sp * (1 - low[n_in]) + sm * (high[n_in] - 1) + sheet
    dth = np.pi / m
    faces = dth * np.arange(m + 1)
    weight = -np.diff(np.cos(faces))
    sin_f = np.sin(faces[1:-1])
    matrix = (kron(chain_matrix(g_radial), diags(weight))
              + kron(diags(across), chain_matrix(sin_f / dth))).tocsr()
    pl = eval_legendre(l, np.cos(faces[:-1] + dth / 2))
    free = (len(r) - 1) * m
    inner = spsolve(matrix[:free, :free].tocsc(), -(matrix[:free, free:] @ pl))
    phi = np.append(inner, pl).reshape(len(r), m)
    amp = phi @ (weight * pl) / np.sum(weight * pl**2)
    ro = r[n_in:]
    basis = np.column_stack([ro**l, ro**(-l - 1.0)]).astype(complex)
    a, b = np.linalg.lstsq(basis, amp[n_in:], rcond=None)[0]
    slope = np.diff(phi[n_in]) / dth
    k_half = np.argmin(abs(r - 0.5))
    e_in = amp[k_half] / r[k_half]
    return -b / a, e_in, slope, sin_f, dth, sheet


# Closed results for relaxation and crossover
added = 2 * K / R
tau = (eps_p + 2 * eps_m) / (added + 2 * sigma_m)
f_relax = 1 / (2 * np.pi * tau)
beta_low = (added - sigma_m) / (added + 2 * sigma_m)
beta_high = (eps_p - eps_m) / (eps_p + 2 * eps_m)


def crossover(scale=1.0):
    top = scale**2 * (added - sigma_m) * (added + 2 * sigma_m)
    return np.sqrt(top / ((eps_m - eps_p) * (eps_p + 2 * eps_m))) / (2 * np.pi)


f_cross = crossover()

# Network tests of dipole response, relaxation, crossover
net_100k = network(1e5)[0]
net_relax, e_in, slope, sin_f, dth, sheet = network(f_relax)
net_cross = network(f_cross)[0]
assert abs(net_100k - beta_formula(1e5)) < 2e-3
midpoint = (beta_low + beta_high) / 2 - 0.5j * (beta_low - beta_high)
assert abs(net_relax - midpoint) < 2e-3
assert abs(net_cross.real) < 2e-3

# Current through every latitude plane, and Joule heat
sheet_current = -2 * np.pi * sheet * sin_f * slope
bulk_current = 2 * sheet * np.pi * sin_f**2 * e_in
current_error = np.max(abs(sheet_current - bulk_current)) / np.max(abs(bulk_current))
sheet_heat = 2 * np.pi * sheet * np.sum(sin_f * abs(slope)**2) * dth
bulk_heat = 2 * sheet * (4 * np.pi / 3) * abs(e_in)**2
assert current_error < 3e-3
assert abs(sheet_heat / bulk_heat - 1) < 3e-3

# Quadrupole: 3K/R works and 2K/R fails
net_quad = network(1e5, l=2)[0]
quad_right = beta_formula(1e5, 2)
quad_wrong = beta_formula(1e5, 2, added)
assert abs(net_quad - quad_right) < 3e-3
assert abs(net_quad - quad_wrong) > 0.03


def beta_layer(f, width):
    """Dipole response with excess conductivity (K/width) exp(-(r-R)/width)."""
    sp, sm = s_particle(f) / sigma_m, s_medium(f) / sigma_m
    w, peak = width / R, K / (width * sigma_m)

    def rhs(x, y):
        s = sm + peak * np.exp(-x)
        return w / (1 + w * x) * (2 * s - y - y**2 / s)

    end = 40.0
    sol = solve_ivp(rhs, (0, end), [complex(sp)], method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    y = sol.y[0, -1]
    return (y - sm) / (y + 2 * sm) * (1 + w * end)**3


layer_errors = [abs(beta_layer(f_relax, w * R) - beta_formula(f_relax))
                for w in (1e-2, 1e-3, 1e-5)]
assert layer_errors[0] > layer_errors[1] > layer_errors[2]
assert layer_errors[2] < 5e-4

# Thickness of the real ionic layer: two estimates
thermal_voltage = const.k * T / const.e
debye = np.sqrt(eps_m * D / sigma_m)
salt = sigma_m * thermal_voltage / (2 * const.e * D) / const.N_A   # mol/m^3 = mM
surface_charge = K * thermal_voltage / D
gouy = 2 * eps_m * thermal_voltage / surface_charge


def layer_crossover(width):
    return brentq(lambda f: beta_layer(f, width).real,
                  0.3 * f_cross, 3 * f_cross, rtol=1e-7)


f_debye, f_gouy = layer_crossover(debye), layer_crossover(gouy)

# Thin-layer salt model: concentration polarization of an insulating sphere,
# without displacement current or liquid flow
Du = K / (sigma_m * R)


def beta_salt(f):
    q = R * np.sqrt(2j * np.pi * f / D)
    gamma = (q**2 + 2 * q + 2) / (1 + q)
    return (2 * Du * (1 - 1 / gamma) - 1) / (2 + 2 * Du * (1 + 2 / gamma))


def beta_salt_boundary(f):
    """Solve the two ion-flux conditions for beta and the salt amplitude."""
    q = R * np.sqrt(2j * np.pi * f / D)
    d = q * spherical_kn(1, q, derivative=True) / spherical_kn(1, q)
    lhs = np.array([[2, d], [-2 - 4 * Du, d - 4 * Du]])
    return np.linalg.solve(lhs, np.array([-1, 1 - 4 * Du], dtype=complex))[0]


for f in (1e2, 1e3, 1e5):
    assert abs(beta_salt(f) - beta_salt_boundary(f)) < 1e-9
beta_salt_static = (Du - 1) / (4 * Du + 2)
assert abs(beta_salt_boundary(1e-4) - beta_salt_static) < 1e-3
assert abs(beta_salt(1e13) - beta_low) < 1e-3

omega_x = 2 * np.pi * f_cross
diffusion_length = np.sqrt(D / omega_x)
retardation = R * np.sqrt(omega_x * const.mu_0 * abs(s_medium(f_cross)))
f_warm = crossover(1 + conductivity_slope * warming)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_complex(label, z):
    print(f"{label}: {z.real:.4f} {z.imag:+.4f}i")


show("Radius R", R * 1e9, "nm")
show("Surface conductance K", K * 1e9, "nS")
show("Medium conductivity", sigma_m * 1e3, "mS/m")
show("Relative permittivity, particle", rel_p)
show("Relative permittivity, medium", rel_m)
show("Ion diffusivity", D, "m^2/s")
show("Temperature", T, "K", 5)
show("Added conductivity 2K/R", added * 1e3, "mS/m")
show("Quadrupole value 3K/R", 3 * K / R * 1e3, "mS/m")
show("Dukhin number K/(sigma_m R)", Du)
show("Relaxation time", tau * 1e9, "ns")
show("Relaxation frequency", f_relax / 1e6, "MHz")
show("Crossover frequency", f_cross / 1e6, "MHz")
show("beta, low-frequency plateau", beta_low)
show("beta, high-frequency limit", beta_high)
show("beta, low frequency, K=0", -0.5 * sigma_m / sigma_m)
for f in (1e5, 1e6, 1e7):
    show_complex(f"beta formula at {f/1e6:g} MHz", beta_formula(f))
show_complex("beta network at 0.1 MHz", net_100k)
show_complex("beta formula at relaxation", beta_formula(f_relax))
show_complex("beta network at relaxation", net_relax)
show_complex("beta network at crossover", net_cross)
show_complex("Quadrupole network, 0.1 MHz", net_quad)
show_complex("Quadrupole formula with 3K/R", quad_right)
show_complex("Quadrupole formula with 2K/R", quad_wrong)
show("Latitude current, largest rel. error", current_error, "", 2)
show("Sheet heat / equivalent bulk heat", sheet_heat / bulk_heat, "", 5)
for w, err in zip((1e-2, 1e-3, 1e-5), layer_errors):
    show(f"beta error, layer width {w:g} R", err, "", 2)
show("Salt concentration", salt, "mM", 3)
show("Mobile surface charge for K", surface_charge * 100, "uC/cm2", 3)
show("Debye length", debye * 1e9, "nm", 3)
show("Gouy-Chapman length", gouy * 1e9, "nm", 3)
show("Crossover shift, Debye-wide layer", 100 * (f_debye / f_cross - 1), "%", 3)
show("Crossover shift, Gouy-wide layer", 100 * (f_gouy / f_cross - 1), "%", 3)
show("Diffusion frequency D/(2 pi R^2)", D / (2 * np.pi * R**2) / 1e3, "kHz", 3)
show("beta in thin-layer salt model, static", beta_salt_static)
show_complex("beta in thin-layer salt model, 1 kHz", beta_salt(1e3))
show_complex("beta in thin-layer salt model, 100 kHz", beta_salt(1e5))
show("Diffusion length/R at crossover", diffusion_length / R, "", 2)
show("Medium charge-relaxation frequency",
     sigma_m / (2 * np.pi * eps_m) / 1e6, "MHz", 3)
show("Assumed conductivity rise", 100 * conductivity_slope, "%/K", 2)
show("Assumed warming", warming, "K", 2)
show("Crossover shift on warming", 100 * (f_warm / f_cross - 1), "%", 3)
show("Applied field", field / 100, "V/cm", 3)
show("Field x R / thermal voltage", field * R / thermal_voltage, "", 2)
show("Water orientation time", tau_water * 1e12, "ps", 2)
show("Omega x water time at crossover", omega_x * tau_water, "", 2)
show("Retardation parameter |k|R", retardation, "", 2)
print("verified")
```

Output:

```
Radius R: 500 nm
Surface conductance K: 2 nS
Medium conductivity: 2 mS/m
Relative permittivity, particle: 2.55
Relative permittivity, medium: 78.5
Ion diffusivity: 2e-09 m^2/s
Temperature: 298.15 K
Added conductivity 2K/R: 8 mS/m
Quadrupole value 3K/R: 12 mS/m
Dukhin number K/(sigma_m R): 2
Relaxation time: 117.7 ns
Relaxation frequency: 1.352 MHz
Crossover frequency: 1.386 MHz
beta, low-frequency plateau: 0.5
beta, high-frequency limit: -0.476
beta, low frequency, K=0: -0.5
beta formula at 0.1 MHz: 0.4947 -0.0718i
beta formula at 1 MHz: 0.1548 -0.4666i
beta formula at 10 MHz: -0.4585 -0.1296i
beta network at 0.1 MHz: 0.4944 -0.0718i
beta formula at relaxation: 0.0120 -0.4880i
beta network at relaxation: 0.0116 -0.4880i
beta network at crossover: -0.0004 -0.4879i
Quadrupole network, 0.1 MHz: 0.6623 -0.0579i
Quadrupole formula with 3K/R: 0.6641 -0.0578i
Quadrupole formula with 2K/R: 0.5411 -0.0713i
Latitude current, largest rel. error: 0.00022
Sheet heat / equivalent bulk heat: 0.99956
beta error, layer width 0.01 R: 0.03
beta error, layer width 0.001 R: 0.0044
beta error, layer width 1e-05 R: 7.4e-05
Salt concentration: 0.133 mM
Mobile surface charge for K: 2.57 uC/cm2
Debye length: 26.4 nm
Gouy-Chapman length: 1.39 nm
Crossover shift, Debye-wide layer: -2.87 %
Crossover shift, Gouy-wide layer: -0.365 %
Diffusion frequency D/(2 pi R^2): 1.27 kHz
beta in thin-layer salt model, static: 0.1
beta in thin-layer salt model, 1 kHz: 0.1240 +0.0452i
beta in thin-layer salt model, 100 kHz: 0.3983 +0.0727i
Diffusion length/R at crossover: 0.03
Medium charge-relaxation frequency: 0.458 MHz
Assumed conductivity rise: 2 %/K
Assumed warming: 5 K
Crossover shift on warming: 10 %
Applied field: 100 V/cm
Field x R / thermal voltage: 0.19
Water orientation time: 8.3 ps
Omega x water time at crossover: 7.2e-05
Retardation parameter |k|R: 1.3e-07
verified
```
